\section{Germanium segregation into a silicon cap}

A crystal grows by whole monolayers, numbered by the steps $n=1,2,3,\dots$ that deposit them. Step $n$ delivers one monolayer of atoms, of which a fraction $f_n$ is Ge and the rest is Si. Before the step, the crystal ends in a surface monolayer whose Ge coverage is $s_{n-1}$, counted as the fraction of its sites that hold Ge. After the deposit, two monolayers of atoms take part in an exchange. One of them is then buried as layer $n$ with Ge fraction $x_n$, and the other forms the new surface monolayer with coverage $s_n$. Layer 1 thus occupies the lattice plane of the starting surface.

The Muraki model rests on four premises. A fraction $R$ of all Ge in the two monolayers goes to the new surface, whenever that Ge was deposited. The value of $R$ is the same in every step, with $0<R<1$. A buried layer keeps its composition. No Ge leaves the surface into the gas phase.

The deposit is an alloy during the first $N$ steps and pure Si afterwards:
\begin{equation}
f_n=\begin{cases} x_0, & 1\le n\le N,\\ 0, & n>N,\end{cases}
\qquad 0<x_0\le 1 .
\label{eq:source}
\end{equation}
The starting surface is pure Si, so that $s_0=0$, except in Problem 6.

\subsection*{Problem 1: The balance of one step}

Express $s_n$ and $x_n$ through $s_{n-1}$ and $f_n$. Show that the Si atoms fill the remaining sites, and find the condition that this puts on the coverage.

\paragraph{Solution.}
The two monolayers together hold the amount $s_{n-1}+f_n$ of Ge, in units of one monolayer. The fraction $R$ of it floats and the fraction $1-R$ is buried:
\begin{equation}
s_n=R\,(s_{n-1}+f_n),\qquad x_n=(1-R)(s_{n-1}+f_n).
\label{eq:step}
\end{equation}
The sum of the two relations is the conservation law for Ge,
\begin{equation}
s_n+x_n=s_{n-1}+f_n ,
\label{eq:cons}
\end{equation}
and their ratio links the surface to the layer just below it:
\begin{equation}
s_n=\frac{R}{1-R}\,x_n .
\label{eq:ratio}
\end{equation}
The surface monolayer is therefore richer in Ge than the last buried layer if $R>1/2$.

The Si atoms present before burial amount to $(1-s_{n-1})+(1-f_n)$. Layer $n$ takes $1-x_n$ of them. By Eq.~\eqref{eq:cons} the remainder is
\begin{equation}
(1-s_{n-1})+(1-f_n)-(1-x_n)=1-s_n ,
\end{equation}
which is the number of sites that Ge leaves free in the new surface monolayer. The site count closes in every step, provided that $s_n\le 1$, since a monolayer cannot hold more Ge than it has sites.

\subsection*{Problem 2: The alloy layer}

Solve the recursion for $1\le n\le N$. Find the coverage that a very thick alloy layer approaches, and state when the site condition holds for every $N$.

\paragraph{Solution.}
With $f_n=x_0$ the recursion $s_n=R(s_{n-1}+x_0)$ has a fixed point $s_*$ that obeys $s_*=R(s_*+x_0)$, hence
\begin{equation}
s_*=\frac{x_0R}{1-R}.
\label{eq:steady}
\end{equation}
Subtraction of the fixed-point equation from the recursion gives $s_n-s_*=R\,(s_{n-1}-s_*)$. The deviation shrinks by the factor $R$ in each step, and from $s_0=0$ it follows that
\begin{equation}
s_n=s_*\,(1-R^n),\qquad 1\le n\le N .
\label{eq:swell}
\end{equation}
Equation~\eqref{eq:ratio} turns this into the composition of the buried layers,
\begin{equation}
x_n=\frac{1-R}{R}\,s_n=x_0\,(1-R^n),\qquad 1\le n\le N .
\label{eq:xwell}
\end{equation}
The first layer holds $x_0(1-R)$, and the composition climbs towards $x_0$ while the surface fills with floating Ge. Since $R^n\to0$, the coverage tends to $s_*$ in a thick alloy layer. The steady floating amount is thus $x_0R/(1-R)$ monolayers, counted after a layer has been buried and before the next deposit.

By Eq.~\eqref{eq:swell} the coverage stays below $s_*$. The site condition $s_n\le1$ is therefore met for every $N$ if $s_*\le1$, which is the same as
\begin{equation}
R\le\frac{1}{1+x_0}.
\label{eq:site}
\end{equation}

\subsection*{Problem 3: The cap}

Find $x_n$ for $n>N$ and assemble the full profile. Where does the Ge fraction have its maximum?

\paragraph{Solution.}
In the cap $f_n=0$, so Eq.~\eqref{eq:step} reduces to $s_n=Rs_{n-1}$. The surface coverage decays from its value at the end of the alloy layer:
\begin{equation}
s_n=s_N\,R^{\,n-N},\qquad s_N=\frac{x_0R}{1-R}\,(1-R^N),\qquad n\ge N .
\label{eq:scap}
\end{equation}
Equation~\eqref{eq:ratio} again gives the buried fraction, and with Eq.~\eqref{eq:xwell} the profile is
\begin{equation}
x_n=\begin{cases}
x_0\,(1-R^n), & 1\le n\le N,\\
x_0\,(1-R^N)\,R^{\,n-N}, & n>N .
\end{cases}
\label{eq:muraki}
\end{equation}
This is the Muraki segregation profile. Both lines give $x_0(1-R^N)$ at $n=N$. The first line increases with $n$ and the second decreases, so the maximum lies in layer $N$, the last one buried while the alloy is deposited. It stays below the nominal value $x_0$ by $x_0R^N$.

\subsection*{Problem 4: Where the germanium goes}

Calculate how much Ge is missing from layers 1 to $N$ and how much is found above them. Then find how far segregation moves the centroid of the Ge distribution when the cap is unlimited.

\paragraph{Solution.}
The geometric sum over the first $N$ layers is
\begin{equation}
\sum_{n=1}^{N}x_n=Nx_0-x_0\,\frac{R(1-R^N)}{1-R}=Nx_0-s_N .
\label{eq:loss}
\end{equation}
The missing amount is the coverage $s_N$ that floats when the alloy deposit ends. An unlimited cap takes up this amount in full, because
\begin{equation}
\sum_{k=1}^{\infty}x_{N+k}=x_0(1-R^N)\,\frac{R}{1-R}=s_N .
\label{eq:gain}
\end{equation}

For the centroid, follow the Ge deposited in step $m$. In each step a fraction $1-R$ of what is still afloat is buried, so the fraction $(1-R)R^{\,j}$ of this Ge stays afloat for $j$ steps and ends in layer $m+j$, with $j=0,1,2,\dots$. The mean number of steps afloat is
\begin{equation}
\sum_{j=0}^{\infty}j\,(1-R)R^{\,j}=\frac{R}{1-R} .
\label{eq:afloat}
\end{equation}
It does not depend on $m$, and the mean of $m$ over the $N$ alloy steps is $(N+1)/2$. The centroid therefore lies at
\begin{equation}
\bar n=\frac{N+1}{2}+\frac{R}{1-R}.
\label{eq:centroid}
\end{equation}
Layer 1 occupies the plane of the starting surface, so the atoms of step $m$ arrive in the plane of layer $m+1$. Without any exchange they would stay there, and the centroid would lie at $(N+3)/2$. Segregation thus displaces it by
\begin{equation}
\bar n-\frac{N+3}{2}=\frac{R}{1-R}-1=\frac{2R-1}{1-R}
\label{eq:shift}
\end{equation}
layers, counted towards the surface. The shift is independent of $x_0$ and of $N$. Comparison with Eq.~\eqref{eq:steady} shows that the steady coverage is the Ge supply per step times the mean number of steps that a Ge atom stays afloat.

\subsection*{Problem 5: The decay length}

Let every monolayer have the thickness $a_{\mathrm{ML}}$. Write the tail in the cap as an exponential in the distance $z=(n-N)\,a_{\mathrm{ML}}$ from layer $N$. Compare its decay length, counted in monolayers, with the mean number of steps afloat from Problem 4, and show how $R$ follows from two layers of the cap.

\paragraph{Solution.}
From $R^{\,n-N}=\exp[-(n-N)\ln(1/R)]$ one obtains
\begin{equation}
x(z)=x_N\,e^{-z/\lambda},\qquad \lambda=\frac{a_{\mathrm{ML}}}{\ln(1/R)} ,
\label{eq:lambda}
\end{equation}
where $z$ takes the values of the lattice planes. The same length governs the leading edge, since Eq.~\eqref{eq:xwell} gives $x_0-x_n=x_0\exp(-n\,a_{\mathrm{ML}}/\lambda)$ in the alloy layer.

The inequality $\ln u<u-1$ holds for positive $u\ne1$. With $u=1/R$ it gives $\ln(1/R)<(1-R)/R$, and with $u=R$ it gives $\ln(1/R)>1-R$. The decay length is therefore bracketed by
\begin{equation}
\frac{R}{1-R}<\frac{\lambda}{a_{\mathrm{ML}}}<\frac{1}{1-R}.
\label{eq:bracket}
\end{equation}
Counted in monolayers, it exceeds the mean number of steps afloat, but by less than 1, because the two bounds differ by 1.

For two cap layers $p<q$ the prefactor of Eq.~\eqref{eq:muraki} cancels in the ratio, so that
\begin{equation}
R=\left(\frac{x_q}{x_p}\right)^{1/(q-p)} .
\label{eq:extract}
\end{equation}
This determination of $R$ needs neither $x_0$ nor $N$.

\subsection*{Problem 6: A preloaded surface}

Suppose that the starting surface monolayer already has a Ge coverage $s_0$. Which value of $s_0$ makes the alloy layer uniform from layer 1 on, and what happens to the tail in the cap?

\paragraph{Solution.}
The deviation from the fixed point still shrinks by $R$ per step, so $s_n=s_*+R^n(s_0-s_*)$ for $n\le N$. With Eq.~\eqref{eq:ratio} the buried fraction becomes
\begin{equation}
x_n=x_0-(1-R)\,R^{\,n-1}(s_*-s_0),\qquad 1\le n\le N .
\label{eq:preload}
\end{equation}
The choice $s_0=s_*$ gives $x_n=x_0$ in all $N$ layers. It requires $s_*\le1$, which is condition~\eqref{eq:site}.

The cap now starts from $s_N=s_*$, and its profile is $x_n=x_0R^{\,n-N}$. Preloading removes the gradual rise at the leading edge. It leaves the decay length of the tail unchanged and raises the amplitude of the tail by the factor $1/(1-R^N)$.

\subsection*{Problem 7: Germanium in a silicon capping layer}

On a Si surface, 20 monolayers of a SiGe alloy with a nominal Ge fraction of 0.2 are deposited, followed by a cap of pure Si. Take an assumed segregation fraction $R$ of 0.8 and an assumed thickness of 0.14 nm for every monolayer. Calculate the Ge profile in the cap. How many cap monolayers must be deposited until the layer being buried has a Ge fraction below 0.001, and how many until the surface coverage is below the same value? Does preloading change the first of these numbers?

\paragraph{Solution.}
The site condition comes first. Equation~\eqref{eq:site} permits values of $R$ up to 0.833, and the assumed value lies below this bound. The steady coverage from Eq.~\eqref{eq:steady} is 0.800 monolayers, and the coverage at the end of the alloy deposit is 0.791 monolayers.

The maximum Ge fraction, reached in layer $N$, is 0.198. From there the tail decays with the length
\begin{equation}
\lambda=\frac{a_{\mathrm{ML}}}{\ln(1/R)}=\mbox{0.627~nm}.
\end{equation}
Equations~\eqref{eq:muraki} and~\eqref{eq:scap} give the following values after $k$ cap monolayers.

\begin{center}
\begin{tabular}{cccc}
\hline
$k$ & $z$ (nm) & $x_{N+k}$ (\%) & $s_{N+k}$ (\%)\\
\hline
1 & 0.14 & 15.8 & 63.3\\
4 & 0.56 & 8.10 & 32.4\\
8 & 1.12 & 3.32 & 13.3\\
12 & 1.68 & 1.36 & 5.43\\
\hline
\end{tabular}
\end{center}

By Eq.~\eqref{eq:loss}, a share $s_N/(Nx_0)$ of the deposited Ge, here 19.8\,\%, lies above layer $N$. By Eq.~\eqref{eq:shift}, segregation displaces the centroid by 3.00 layers, or 0.420 nm.

Let $x_{\mathrm t}$ be the target fraction. The condition $x_NR^k<x_{\mathrm t}$ for the buried layer, and the condition $s_NR^k<x_{\mathrm t}$ for the surface, become
\begin{equation}
k>\frac{\ln(x_N/x_{\mathrm t})}{\ln(1/R)}
\qquad\mbox{and}\qquad
k>\frac{\ln(s_N/x_{\mathrm t})}{\ln(1/R)} .
\label{eq:count}
\end{equation}
The smallest whole numbers that satisfy them are 24 monolayers for the buried layer and 30 for the surface. The corresponding cap thicknesses are 3.36 nm and 4.20 nm. The surface needs the thicker cap because its coverage exceeds the fraction in the last buried layer by the factor $R/(1-R)$ of Eq.~\eqref{eq:ratio}.

Preloading the starting surface with 0.800 monolayers of Ge raises the fraction in layer 1 from 0.0400 to the nominal 0.2. In the first condition of Eq.~\eqref{eq:count} it replaces $x_N$ by $x_0$, and the smallest whole number is again 24. In this model, preloading makes the lower side of the alloy layer abrupt, while for the alloy layer of 20 monolayers considered here the number of cap monolayers needed to bury a layer below the target stays at 24.